# Transmission through a saddle-shaped constriction and the conductance of a metal neck: test program

```python
"""Transmission of a saddle-shaped constriction.

Result under test: for V = V0 - m wx^2 x^2/2 + m wy^2 y^2/2 every transverse
mode n transmits with T = 1/(1 + exp(-2 pi eps)), eps = (E - En)/(hbar wx),
where En is V0 plus the transverse oscillator energy.
xi is x in units of sqrt(hbar/(m wx)); X(xi) obeys X'' + (xi^2 + 2 eps) X = 0.
The example is a rough model of a round metal neck, in eV and nm, with the
Fermi energy of copper. Its narrowest section holds fewer than half as many
electrons per length as copper of the same radius, so it does not describe a
neutral copper neck.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, jn_zeros


def mode_transmission(eps):
    return 1.0 / (1.0 + np.exp(-2.0 * np.pi * eps))


def propagate(k_squared, start, stop, value, slope):
    """Integrate X'' = -k_squared(x) X and return X and X' at stop."""
    sol = solve_ivp(lambda x, y: np.array([y[1], -k_squared(x) * y[0]]),
                    (start, stop), np.array([value, slope], dtype=complex),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def contour_solution(xi, eps):
    """exp(i xi^2/2) * integral of k^(-1/2-i eps) exp(i k^2/4 + i xi k),
    taken along k = exp(u + i pi/4); returns the function and its slope."""
    du = 0.005
    u = np.arange(-80.0, 4.0, du)
    log_k = u + 0.25j * np.pi
    k = np.exp(log_k)
    g = np.exp((0.5 - 1j * eps) * log_k + 0.25j * k**2 + 1j * xi * k)
    front = np.exp(0.5j * xi**2)
    plain, weighted = g.sum() * du, (1j * k * g).sum() * du
    return front * plain, front * (weighted + 1j * xi * plain)


def barrier_transmission(k_squared, far):
    """Numerical 1D scattering, outgoing wave at +far, projection at -far."""
    def local(x, h=1e-4):
        k = np.sqrt(k_squared(x))
        dk = (np.sqrt(k_squared(x + h)) - np.sqrt(k_squared(x - h))) / (2 * h)
        return k, dk
    k, dk = local(far)
    psi = 1.0 / np.sqrt(k)
    psi, dpsi = propagate(k_squared, far, -far, psi,
                          (1j * k - dk / (2 * k)) * psi)
    k, dk = local(-far)
    incident = 0.5 * np.sqrt(k) * abs(
        psi + (dpsi + dk * psi / (2 * k)) / (1j * k))
    return 1.0 / incident**2


def channel_transmissions(energy, slices, hop):
    """Transmission eigenvalues of a chain of transverse Hamiltonians joined
    by -hop, continued at both ends by uniform leads (Green functions)."""
    def lead(h):
        levels, vec = np.linalg.eigh(h)
        cosine = 1.0 - (energy - levels) / (2.0 * hop)
        phase = cosine + 1j * np.sqrt(1.0 - cosine**2 + 0j)
        is_open = np.abs(cosine) < 1.0
        sigma = -hop * (vec * phase) @ vec.T
        rate = 2.0 * hop * phase.imag[is_open]
        return sigma, vec[:, is_open] * np.sqrt(rate)
    sigma_left, inject = lead(slices[0])
    sigma_right, collect = lead(slices[-1])
    base = (energy - 2.0 * hop) * np.eye(len(slices[0]))
    g = np.linalg.inv(base - slices[0] - sigma_left)
    through = g
    last = len(slices) - 1
    for i in range(1, last + 1):
        matrix = base - slices[i] - hop**2 * g
        if i == last:
            matrix = matrix - sigma_right
        g = np.linalg.inv(matrix)
        through = -hop * g @ through
    amplitudes = collect.T @ through @ inject
    return np.linalg.svd(amplitudes, compute_uv=False)**2


# --- The contour integral solves the differential equation -----------------
# --- and has the stated incident, reflected and transmitted waves ----------
for eps in (-0.6, 0.3, 1.0):
    def inverted(x, e=eps):
        return x * x + 2.0 * e
    x0, d0 = contour_solution(0.0, eps)
    for xi in (-3.5, 3.5):
        ode = propagate(inverted, 0.0, xi, x0, d0)
        integral = contour_solution(xi, eps)
        assert np.allclose(ode, integral, rtol=1e-6, atol=1e-6)
    far, s = 30.0, 0.5 - 1j * eps
    right = propagate(inverted, 0.0, far, x0, d0)[0]
    left = propagate(inverted, 0.0, -far, x0, d0)[0]
    outgoing = gamma(s) * far**(-s) * np.exp(0.5j * far**2)
    transmitted = outgoing * np.exp(0.5j * np.pi * s)
    reflected = outgoing * np.exp(-0.5j * np.pi * s)
    incident = (np.sqrt(4 * np.pi) * np.exp(0.25j * np.pi)
                * (2 * far)**(-0.5 - 1j * eps) * np.exp(-0.5j * far**2))
    # the neglected terms are of relative order 1/far^2, about 0.001
    assert abs(right - transmitted) < 3e-3 * abs(transmitted)
    assert abs(left - incident - reflected) < 3e-3 * abs(incident)

# --- Transmission from direct one-dimensional scattering -------------------
print("1D scattering: eps, T numerical, T formula")
for eps in (-0.8, -0.3, 0.0, 0.35, 0.9):
    numeric = barrier_transmission(lambda x: x * x + 2 * eps, 20.0)
    assert abs(numeric / mode_transmission(eps) - 1.0) < 1e-4
    print(f"  {eps:5.2f}  {numeric:.6f}  {mode_transmission(eps):.6f}")
half_width = np.log(9.0) / (2.0 * np.pi)
for sign, target in ((1, 0.9), (-1, 0.1)):
    numeric = barrier_transmission(
        lambda x: x * x + 2 * sign * half_width, 20.0)
    assert abs(numeric - target) < 1e-4

# --- Two-dimensional grid, no separation used; hbar = m = wx = 1 -----------
wy, dy, dx = 1.6, 0.35, 0.05
y = dy * np.arange(-15, 16)
distance = np.subtract.outer(np.arange(31), np.arange(31))
safe = np.where(distance == 0, 1, distance)
kinetic = np.where(distance == 0, np.pi**2 / 6.0,
                   (1.0 - 2.0 * (distance % 2)) / safe**2) / dy**2
grid_x = np.linspace(-8.0, 8.0, 321)
slices = [kinetic + np.diag(0.5 * wy**2 * y**2 - 0.5 * x**2) for x in grid_x]
print(f"2D grid, wy/wx = {wy}: E/(hbar wx), then T0 T1 T2")
for energy in (1.0, 2.5, 3.8):
    found = channel_transmissions(energy, slices, 0.5 / dx**2)[:3]
    expected = mode_transmission(energy - wy * (np.arange(3) + 0.5))
    # cutting the saddle at |x| = 8 reflects an amplitude of about 0.004
    assert np.max(np.abs(found - expected)) < 0.02
    print(f"  {energy:.1f} grid    " + " ".join(f"{t:.4f}" for t in found))
    print(f"      formula " + " ".join(f"{t:.4f}" for t in expected))

# --- Rough model neck: inputs ---------------------------------------------
fermi, radius, curvature_radius = 7.0, 0.45, 1.8      # eV, nm, nm
mass_factor, temperature, free_path = 1.3, 378.0, 40.0  # -, K, nm
c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m, eV nm^2
area = radius * curvature_radius
hw_perp = 2.0 * np.sqrt(c * fermi) / radius
hw_x = hw_perp * np.sqrt(radius / curvature_radius)


def saddle_potential(x, rho):
    return (hw_perp**2 * rho**2 - hw_x**2 * x**2) / (4.0 * c)


# the surface V = E_F has the chosen neck radius and wall curvature
small = 0.01
wall = [brentq(lambda r: saddle_potential(x, r) - fermi, 0.1, 1.0, xtol=1e-14)
        for x in (0.0, small)]
assert abs(wall[0] - radius) < 1e-9
assert abs(2 * (wall[1] - wall[0]) / small**2 * curvature_radius - 1) < 1e-3

# velocity summed over the states of a long box gives (energy window)/h
box = 1.0e5
k_states = 2 * np.pi / box * np.arange(1, 400000)
state_energy = c * k_states**2
window = (state_energy > fermi - 0.1) & (state_energy < fermi + 0.1)
h_flux = np.sum(2 * np.pi * 2 * c * k_states[window]) / box
assert abs(h_flux / 0.2 - 1.0) < 2e-3


def saddle_sum(energy, transverse, longitudinal):
    return sum((n + 1) * mode_transmission(
        (energy - transverse * (n + 1)) / longitudinal) for n in range(7))


total = saddle_sum(fermi, hw_perp, hw_x)
quantum = 2 * const.e**2 / const.h
print(f"Fermi energy (rough): {fermi:.1f} eV")
print(f"neck radius: {radius:.2f} nm")
print(f"wall curvature radius: {curvature_radius:.2f} nm")
print(f"hbar^2/(2m): {c:.5f} eV nm^2")
print(f"hbar w_perp: {hw_perp:.4f} eV")
print(f"hbar w_x: {hw_x:.4f} eV")
print(f"10-90 % step width: {2 * half_width * hw_x:.4f} eV")
print("shell N, degeneracy, threshold (eV), eps, T per mode")
for n in range(4):
    threshold = hw_perp * (n + 1)
    eps = (fermi - threshold) / hw_x
    print(f"  {n} {n + 1} {threshold:.4f} {eps:.4f} "
          f"{mode_transmission(eps):.4e}")
print(f"sum of transmissions, saddle: {total:.4f}")
print(f"conductance quantum 2e^2/h: {quantum * 1e6:.3f} uS")
print(f"conductance: {total * quantum * 1e6:.1f} uS")
print(f"resistance: {1e-3 / (total * quantum):.3f} kOhm")


# --- Neglected effects -----------------------------------------------------
def neck_slice(ang, local_hw, basis_hw, size=30):
    """Round oscillator of quantum local_hw, angular momentum ang, written
    in the radial states of another oscillator of quantum basis_hw."""
    n = np.arange(size)
    off = np.sqrt((n[:-1] + 1.0) * (n[:-1] + ang + 1.0))
    ratio = (local_hw / basis_hw)**2
    return 0.5 * basis_hw * ((1 + ratio) * np.diag(2.0 * n + ang + 1)
                             + (1 - ratio) * (np.diag(off, 1)
                                              + np.diag(off, -1)))


def flat_bottom_neck(half_length, step=0.02):
    """Coupled modes of a widening neck with the saddle's wall at E_F and
    its axis at the band bottom everywhere."""
    x = np.linspace(-half_length, half_length,
                    int(round(2 * half_length / step)) + 1)
    local_hw = hw_perp / np.sqrt(1 + x**2 / area)
    basis_hw = np.sqrt(local_hw.min() * hw_perp)
    result = 0.0
    for ang in range(6):
        for value in (local_hw.min(), hw_perp):
            levels = np.linalg.eigvalsh(neck_slice(ang, value, basis_hw))[:3]
            assert np.allclose(levels, value * (2 * np.arange(3) + ang + 1),
                               rtol=1e-5)
        chain = [neck_slice(ang, value, basis_hw) for value in local_hw]
        weight = 1 if ang == 0 else 2
        result += weight * channel_transmissions(
            fermi, chain, c / step**2).sum()
    return result


mixed = flat_bottom_neck(4.0)
# ends of the finite neck reflect slightly; the sum must not depend on them
assert abs(mixed - flat_bottom_neck(3.0)) < 0.05
unmixed = sum((n + 1) * barrier_transmission(
    lambda x: (fermi - hw_perp * (n + 1) / np.sqrt(1 + x**2 / area)) / c,
    12.0) for n in range(5))

hard = 0.0
for ang in range(8):
    levels = c * (jn_zeros(ang, 4) / radius)**2
    hard += (1 if ang == 0 else 2) * mode_transmission(
        (fermi - levels) / hw_x).sum()

heavy = saddle_sum(fermi, hw_perp / np.sqrt(mass_factor),
                   hw_x / np.sqrt(mass_factor))

kt = const.k * temperature / const.e
u = np.linspace(-35.0, 35.0, 7001)
weight = 0.25 / np.cosh(u / 2)**2 * (u[1] - u[0])
assert abs(weight.sum() - 1.0) < 1e-8
warm = np.sum(weight * saddle_sum(fermi + kt * u, hw_perp, hw_x))

neck_length = 2 * np.sqrt(area)
print("Neglected effects (temperature: Fermi smearing only): sum of transmissions, change from saddle")
for label, value in (("flat bottom, modes coupled", mixed),
                     ("flat bottom, modes uncoupled", unmixed),
                     ("hard wall, same w_x", hard),
                     (f"mass times {mass_factor}", heavy),
                     (f"temperature {temperature:.0f} K", warm)):
    print(f"  {label}: {value:.4f}, {value - total:+.4f}")
print(f"thermal energy kT: {kt:.4f} eV")
print(f"neck length 2 sqrt(aR): {neck_length:.2f} nm")
print(f"mean free path (rough, room temperature): {free_path:.0f} nm")
print(f"neck length / mean free path: {neck_length / free_path:.3f}")
print("OK")
```

It prints:

```
1D scattering: eps, T numerical, T formula
  -0.80  0.006519  0.006519
  -0.30  0.131821  0.131821
   0.00  0.499999  0.500000
   0.35  0.900171  0.900170
   0.90  0.996512  0.996512
2D grid, wy/wx = 1.6: E/(hbar wx), then T0 T1 T2
  1.0 grid    0.7729 0.0002 0.0000
      formula 0.7784 0.0002 0.0000
  2.5 grid    0.9999 0.6491 0.0001
      formula 1.0000 0.6521 0.0001
  3.8 grid    0.9999 0.9996 0.2248
      formula 1.0000 0.9998 0.2216
Fermi energy (rough): 7.0 eV
neck radius: 0.45 nm
wall curvature radius: 1.80 nm
hbar^2/(2m): 0.03810 eV nm^2
hbar w_perp: 2.2952 eV
hbar w_x: 1.1476 eV
10-90 % step width: 0.8026 eV
shell N, degeneracy, threshold (eV), eps, T per mode
  0 1 2.2952 4.0996 1.0000e+00
  1 2 4.5905 2.0996 1.0000e+00
  2 3 6.8857 0.0996 6.5151e-01
  3 4 9.1810 -1.9004 6.5197e-06
sum of transmissions, saddle: 4.9546
conductance quantum 2e^2/h: 77.481 uS
conductance: 383.9 uS
resistance: 2.605 kOhm
Neglected effects (temperature: Fermi smearing only): sum of transmissions, change from saddle
  flat bottom, modes coupled: 5.1934, +0.2388
  flat bottom, modes uncoupled: 5.1868, +0.2322
  hard wall, same w_x: 6.0518, +1.0973
  mass times 1.3: 5.9982, +1.0436
  temperature 378 K: 4.9444, -0.0102
thermal energy kT: 0.0326 eV
neck length 2 sqrt(aR): 1.80 nm
mean free path (rough, room temperature): 40 nm
neck length / mean free path: 0.045
OK
```
